# Why Mulliken Charges of an Oxide Molecule Have No Basis-Set Limit

## Sixteen functions and half an electron

Take a free ZnO molecule with its nuclei 0.170 nm apart and solve the restricted Hartree–Fock equations for all 38 electrons in the def2-TZVP basis, enlarged by one s, one p, one d and one f shell. These shells hold \(1+3+5+7=16\) functions. With the shells centred on Zn, the Mulliken charge of Zn is +0.589 e. With the same shells centred on O, it is +1.138 e.

The molecule itself has hardly changed. Its dipole moves from −7.086 D to −7.239 D, about 2%. The number of electrons in a sphere around O, with radius half the bond length, goes from 7.0598 to 7.0587. The energies differ by 0.0004 hartree. The charge has moved by 0.55 e with no comparable movement in these other quantities.

The \(z\) axis runs from Zn to O, so a negative dipole means a negative O end. The nuclei stay fixed throughout, and the state is a closed-shell singlet with \(N=38\) electrons in 19 real, doubly occupied orbitals. This determinant is a model state: in def2-SVP an axially symmetric unrestricted, spin-contaminated solution lies 0.055 hartree lower, and one that breaks the axial symmetry lies 0.077 hartree lower. The argument about labels does not depend on this.

## What the charge counts

Expand the orbitals in real functions \(\chi_\mu\), each labelled by the atom on which it is centred. The density is

\[
n(\mathbf r)=\sum_{\mu\nu}P_{\mu\nu}\,\chi_\mu(\mathbf r)\chi_\nu(\mathbf r),
\]

where \(P\) is the density matrix, including the occupation 2. With the overlaps \(S_{\mu\nu}=\int\chi_\mu\chi_\nu\,d\mathbf r\), integration gives

\[
N=\sum_{\mu\nu}P_{\mu\nu}S_{\nu\mu}=\sum_\mu (PS)_{\mu\mu}.
\]

Mulliken's rule groups this sum by the label of \(\mu\):

\[
N_A=\sum_{\mu\in A}(PS)_{\mu\mu},\qquad q_A=Z_A-N_A .
\]

Separating the terms by the label of the second function gives two contributions,

\[
N_A=\sum_{\mu,\nu\in A}P_{\mu\nu}S_{\nu\mu}+\sum_{\mu\in A,\ \nu\in B}P_{\mu\nu}S_{\nu\mu}.
\]

The first belongs to products of functions on A. The second is half of the overlap population, because the same sum with A and B exchanged appears in \(N_B\). Both need the centre labels, and the density \(n(\mathbf r)\) carries no such labels. For the Mulliken charge to have one basis-set limit, whatever the route, it would have to become independent of them as the basis grows. It does not.

## First contribution: the reach of one centre

Choose one nucleus as origin. At each distance \(r\), an orbital is a function of the angles alone and can be expanded in real spherical harmonics:

\[
\psi(\mathbf r)=\sum_{lm}f_{lm}(r)Y_{lm}(\theta,\varphi),\qquad
f_{lm}(r)=\int Y_{lm}\,\psi\,d\Omega .
\]

The harmonics are orthonormal and complete on the sphere, so \(\int\psi^2d\Omega=\sum_{lm}f_{lm}^2\). Multiplying by \(r^2\) and integrating gives

\[
1=\sum_{lm}\int_0^\infty f_{lm}^2\,r^2dr .
\]

This is a convergent sum of non-negative terms. If \(\psi_L\) keeps the terms with \(l\le L\), the remainder is the tail of that sum:

\[
\|\psi-\psi_L\|^2=\sum_{l>L,\,m}\int_0^\infty f_{lm}^2\,r^2dr\;\to\;0 .
\]

For a given \(L\) there are finitely many radial functions \(f_{lm}\), and a complete radial set on the same nucleus reproduces each as closely as desired. The other atom needs no functions of its own.

The density follows the orbitals. Since \(\psi^2-\psi_L^2=(\psi-\psi_L)(\psi+\psi_L)\), the Cauchy–Schwarz and triangle inequalities give

\[
\int|\psi^2-\psi_L^2|\,d\mathbf r
\le\|\psi-\psi_L\|\,\big(\|\psi\|+\|\psi_L\|\big)
\le 2\|\psi-\psi_L\| .
\]

The truncated orbitals are not quite orthonormal. Let \(T_{ij}=\int\psi_{L,i}\psi_{L,j}\,d\mathbf r\), and define \(\phi_k=\sum_i\psi_{L,i}(T^{-1/2})_{ik}\). These are orthonormal, and their density is

\[
n_L=2\sum_k\phi_k^2=2\sum_{ij}\psi_{L,i}(T^{-1})_{ij}\psi_{L,j}.
\]

Its integral is \(2\,\mathrm{Tr}(T^{-1}T)=2\times19=38\). As \(L\) grows, \(T\) tends to the unit matrix, so \(\phi_k\to\psi_k\) and \(n_L\to n\).

The energy can be reached as well. In the same expansion,

\[
\int|\nabla\psi|^2d\mathbf r=\sum_{lm}\int_0^\infty\Big[f_{lm}'^2+\frac{l(l+1)}{r^2}f_{lm}^2\Big]r^2dr ,
\]

which is again a convergent sum with a vanishing tail when the kinetic energy is finite. The Coulomb terms are controlled by the same quantities: in atomic units, the hydrogen-like ground-state energy implies \(\int\psi^2/|\mathbf r-\mathbf R|\,d\mathbf r\le\|\psi\|\,\|\nabla\psi\|\) for any nuclear position \(\mathbf R\). A one-centre basis whose radial set is complete for gradients too can therefore approach the Hartree–Fock energy. If the state of lowest energy has a unique density, the self-consistent densities approach it.

Now count electrons. When every function is centred on A, the sum defining \(N_A\) is the whole trace, so \(N_A=N\) at every stage:

\[
q_A=Z_A-N,\qquad q_B=Z_B .
\]

All functions on Zn give \(q_{\rm Zn}=30-38=-8\) e and \(q_{\rm O}=+8\) e. All functions on O give \(q_{\rm Zn}=+30\) e and \(q_{\rm O}=8-38=-30\) e. Each sequence has constant charges, the two share a density limit, and their Zn charges differ by 38 e. What is missing is a limit independent of the route. A prescribed sequence may have one of its own.

### How fast the density is recovered

The def2-TZVP orbitals were projected onto spherical harmonics about each nucleus by numerical quadrature, with no restriction on the radial functions. "Missed" is the number of electrons lost by truncation before the orbitals are orthonormalised again. The dipole is that of \(n_L\), to be compared with −7.062 D for the original density.

| \(L\) | Missed, about Zn | Dipole (D) | Missed, about O | Dipole (D) |
|---:|---:|---:|---:|---:|
| 10 | 1.601 | −5.116 | 14.302 | −26.925 |
| 25 | 0.331 | −6.885 | 5.847 | −10.422 |
| 100 | 0.0017 | −7.062 | 0.386 | −7.119 |
| 400 | <0.0001 | −7.062 | 0.0015 | −7.062 |

At \(L=400\) about O, the integrated absolute density error is 0.065 electrons, or 0.17% of 38. It exceeds the missed number because the density error can be of first order in \(\psi-\psi_L\), while the missed number is of second order.

A size estimate accounts for the slower convergence about O. The innermost shell of a nucleus of charge \(Z\) has a radius of about \(1/Z\) bohr. Seen from a distance \(R\), it spans an angle of about \(1/(ZR)\), and harmonics up to \(l\sim ZR\) are needed to resolve it. Here \(R=3.21\) bohr. The O core seen from Zn requires \(l\sim8\times3.21\approx26\), and the Zn core seen from O requires \(l\sim30\times3.21\approx96\). The missed numbers near these values, 0.33 at \(L=25\) and 0.39 at \(L=100\), are indeed similar. One-centre bases are a poor way to compute ZnO, but slow convergence does not alter the limit.

## Second contribution: sharing between two centres

Functions on both atoms do not force a compromise value. For each occupied orbital \(\psi\), take a normalised function \(g\) orthogonal to it, choose a real number \(w\), and form

\[
u_A=\psi+(1-w)g,\qquad u_B=\psi-wg .
\]

By the one-centre expansion, \(u_A\) can be built from functions on A and \(u_B\) from functions on B, as accurately as desired. They are linearly independent because \(u_A-u_B=g\). Their combination

\[
w\,u_A+(1-w)u_B=\psi+\big[w(1-w)-(1-w)w\big]g=\psi
\]

returns the original orbital. Its coefficient on \(u_A\) is \(w\), so two electrons in \(\psi\) contribute to A

\[
2w\int u_A\psi\,d\mathbf r=2w\Big[\int\psi^2d\mathbf r+(1-w)\int g\psi\,d\mathbf r\Big]=2w .
\]

With the same \(w\) for all 19 orbitals, and the 38 functions \(u\) linearly independent, \(N_A=38w\). For A = Zn,

\[
q_{\rm Zn}=30-38w .
\]

A target of +1 e requires \(w=29/38=0.7632\). Shares of 0.7895 and 0.7368 give 0 and +2 e. Taking the 19 lowest empty Hartree–Fock orbitals as the functions \(g\), and evaluating the Mulliken sum from the overlaps of the \(u\) functions, gives these three charges with the density matrix unchanged to rounding error. This checks the algebra only: the \(u\) functions were given their labels, not re-expanded on one centre.

Nothing restricts \(w\) to the interval from 0 to 1. For \(w=1.1\), Zn receives 41.8 electrons and O receives −3.8. A negative population is possible because the overlap contribution has no fixed sign. This construction reproduces a chosen determinant; its 38 functions are not a complete basis for other states.

## Third contribution: the local dipole

If the charge can move this far, something must compensate in the dipole. In atomic units,

\[
\mu=\sum_A Z_Az_A-\sum_{\mu\nu}P_{\mu\nu}\int\chi_\mu z\chi_\nu\,d\mathbf r .
\]

For each \(\mu\) centred on A, write \(z=z_A+(z-z_A)\). The constant part multiplies \(N_A\) and combines with the nuclear charge:

\[
\mu=\underbrace{\sum_A q_Az_A}_{\text{charge term}}
-\underbrace{\sum_A\sum_{\mu\in A}\sum_\nu P_{\mu\nu}\int\chi_\mu(z-z_A)\chi_\nu\,d\mathbf r}_{\text{displacement from the assigned nucleus}} .
\]

With Zn at the origin and \(q_{\rm O}=-q_{\rm Zn}\), the charge term is \(-q_{\rm Zn}R\). One elementary charge displaced by 0.170 nm gives 8.165 D. For the shells on Zn, the charge term is \(-0.589\times8.165=-4.81\) D, and the remainder is \(-7.09+4.81=-2.28\) D. The other rows follow in the same way.

| Basis | Charge term (D) | Local term (D) | Total (D) |
|:--|---:|---:|---:|
| Extra shells on Zn | −4.81 | −2.28 | −7.09 |
| Extra shells on O | −9.29 | +2.05 | −7.24 |
| All functions on Zn | +65.3 | −72.4 | −7.06 |
| All functions on O | −245.0 | +237.9 | −7.06 |

The local term includes its minus sign. In the third row, O is assigned a charge of +8 e although the O end of the molecule is negative. Functions labelled Zn carry the electrons near O, and the local term records their displacement. Neither term has a route-independent limit, while their sum is fixed by the density.

## Why ordinary bases show the same effect

The extra shells have Gaussian exponents of 0.08, 0.08, 0.15 and 0.25 bohr⁻² for s, p, d and f. The radial distribution of such a function is proportional to \(r^{2l+2}e^{-2\alpha r^2}\). Setting the derivative of its logarithm to zero gives

\[
\frac{2l+2}{r}-4\alpha r=0,\qquad r_{\max}=\sqrt{\frac{l+1}{2\alpha}} .
\]

The maxima lie at 2.5, 3.5, 3.2 and 2.8 bohr, close to the bond length of 3.21 bohr. Functions carrying one atom's label therefore reach the other atom. A sphere of radius half the bond length around the neighbour holds 0.10, 0.17 and 0.19 of the norm of the p, d and f components along the axis, against 0.03 or less around their own nucleus; the s function keeps more at home (0.16 against 0.04). Relative to def2-TZVP, where the Zn charge is +0.766 e, the shells on Zn add 0.18 electrons to Zn and those on O remove 0.37. In both cases the atom receiving the shells gains population. The likely cause is that the new functions take over part of the description of the neighbour's density, though the totals do not identify the orbitals involved. Sign and size depend on the exponents. Multiplied by 2.5, the shells on Zn take 0.09 electrons from Zn; multiplied by 0.3, the shells on O take 0.09 from O; and for factors of 0.3, 2.5 and 6 the two placements give Zn charges less than 0.1 e apart, instead of 0.55 e.

A standard sequence can conceal this freedom. From def2-SVP to def2-TZVP, the Zn charge changes from +0.727 to +0.766 e, which could suggest convergence. The 16 functions chosen here move it down or up according to their centre. The digits quoted refer to the stated bases.

## Weighing the changes

Dividing a dipole change by \(R\) expresses it as an equivalent charge transfer along the bond. This measures one moment of the density, not its whole change, but it gives a common scale. The last two rows compare calculations in the fixed def2-SVP basis. That basis is contracted for the non-relativistic Hamiltonian, so the X2C row is a shift within this basis, not a converged size of the relativistic effect.

| Change made | Change in \(q_{\rm Zn}\) (e) | Dipole change \(/R\) (e) |
|:--|---:|---:|
| Extra shells moved from Zn to O | +0.550 | −0.019 |
| Hartree–Fock replaced by PBE0 | −0.132 | +0.122 |
| Scalar relativity added (X2C) | −0.029 | +0.027 |

More transfer towards O raises \(q_{\rm Zn}\) and makes the dipole more negative, so opposite signs are expected. In the last two rows the magnitudes nearly agree: with the basis held fixed, the Mulliken charge follows the density change in these two cases. In the first row it exceeds the dipole measure by a factor of 29. This agreement is not a rule, even with basis and structure fixed: passing from the restricted to the axially symmetric unrestricted Hartree–Fock solution in def2-SVP changes \(q_{\rm Zn}\) by only −0.036 e, while the dipole change divided by \(R\) is +0.34 e. Each comparison needs its own check, and the absolute values of Mulliken charges are not properties of the molecule.

PBE0 serves here as an indicator of the influence of correlation, not as an exact reference. Its dipole shift of 1.00 D is 15% of the def2-SVP Hartree–Fock value, so the dipoles above are model values with an uncertainty of at least that order. CCSD in the same basis, with the ten lowest orbitals frozen, shifts the dipole by about 1.7 D in the same direction, and the axially symmetric unrestricted solution moves it from −6.59 to −3.80 D. These shifts indicate that a single closed-shell determinant describes this molecule poorly.

An oxide film departs further from the model. In solid zinc oxide, each Zn has four O neighbours at roughly 0.2 nm, compared with one at 0.170 nm here. The surrounding ions and the longer bonds change the density by an amount this calculation does not determine, so neither +0.589 nor +1.138 e should be transferred to a film. The argument about labels still applies to a finite piece of oxide, where each atom has more neighbours whose density its functions can describe.

## What a charge needs in order to converge

Suppose a charge is defined by a fixed weight in space, \(0\le w_A(\mathbf r)\le1\), through \(N_A=\int w_A n\,d\mathbf r\). For two densities \(n\) and \(n'\),

\[
|N_A-N_A'|\le\int w_A|n-n'|\,d\mathbf r\le\int|n-n'|\,d\mathbf r .
\]

When the density converges in this integrated sense, so does the charge, whatever the centres of the basis functions. The electron count in the sphere around O is of this kind. So is a Hirshfeld charge with fixed reference atoms. The weight remains a choice, and different weights give different charges, but each has a basis-set limit.

Mulliken's rule joins this class in one special case. If the functions on A vanish outside a region \(\Omega_A\), and the regions of different atoms do not overlap, then \(S_{\mu\nu}=0\) between atoms and \(N_A=\int_{\Omega_A}n\,d\mathbf r\). The label then states where the electron is. Ordinary atomic functions extend over their neighbours, and adding more functions with such a reach can make the label less informative about position.
